Monolayer Stiffness: Why the Gigapascal Value Depends on Vacuum Height

Consider one flat sheet of atoms, alone in space. Stretching it by a small in-plane strain costs an energy proportional to the area of the sheet. Strain is a pure number, so the natural elastic constant is an energy per area, which has the unit J/m² = N/m. A pressure is an energy per volume. To turn the first into the second one must divide by a length perpendicular to the sheet, and the energy of in-plane strain supplies no such length.

A periodic calculation supplies one all the same. It places the sheet in a three-dimensional cell of in-plane area A and height H, most of it vacuum, and divides energies by the volume AH. As long as the energy of the sheet itself does not depend on H, the result has the form

C = K/H

Here K is the stiffness of the sheet in N/m, and C is the number reported in gigapascals. The units fit conveniently, since 1 GPa·nm = 1 N/m. The claim to be refuted is that C is a property of the monolayer. One sheet, computed in two cells, is enough to refute it.

**The counter-example: a honeycomb sheet**

Take a honeycomb with two atoms per cell, lattice constant a = 0.32 nm and bond length d = a/√3 = 0.1848 nm. The cell area is

A = (√3/2)a² = (3√3/2)d² = 0.08868 nm²

The cell contains three bonds and six bond angles, three at each atom. The energy per cell is

E = ½k_s Σ(r − d)² + ½k_θ d² Σ(θ − 2π/3)²

with k_s = 330 N/m and k_θ = 14 N/m. These are round model values, chosen to give a stiffness of the rough size expected for a planar GaN sheet, about 100 N/m. All atoms are held in the plane throughout. These springs offer no harmonic resistance to lifting one sublattice out of the plane; without the constraint the model would buckle under equal compression in both directions, and at 0.1% compression its energy would be only about half that of the flat sheet.

Let ε₁ and ε₂ be the strains along x and y, and ε₆ the engineering shear strain, twice the tensor component. To second order about the stress-free state, the sheet constants are defined by

E/A = ½K₁₁(ε₁² + ε₂²) + K₁₂ε₁ε₂ + ½K₆₆ε₆²

The numerical output calls them "sheet C11", "sheet C12" and "sheet C66". Two deformations determine K₁₁ and K₁₂.

First stretch equally in both directions, ε₁ = ε₂ = e. Every bond lengthens by de and no angle changes. The atoms have no reason to shift within the cell, because a shift is a vector and the threefold symmetry, which this strain preserves, singles out no direction. Therefore

E = (3/2)k_s d²e²

The definition gives E/A = (K₁₁ + K₁₂)e² for the same strain. Dividing by A,

K₁₁ + K₁₂ = (3/2)k_s d² / [(3√3/2)d²] = k_s/√3 = 190.53 N/m

Next stretch along x and compress along y, ε₁ = e and ε₂ = −e. The definition now gives E/A = (K₁₁ − K₁₂)e². This strain does single out a direction, and the second sublattice may shift relative to the first. The mirror x → −x preserves both lattice and strain, so the shift lies along y; call it s.

The bonds leaving an atom of the first sublattice point at φ = 30°, 150° and 270°. A bond changes length by the component of its relative displacement along itself:

δr = de cos 2φ + s sin φ = (de + s)·(½, ½, −1)

The three numbers in the bracket refer to the three bonds. Their squares sum to 3/2. The component perpendicular to the bond turns it by δφ, with

d δφ = −de sin 2φ + s cos φ = (s − de)·(√3/2, −√3/2, 0)

An angle between two bonds changes by the difference of their rotations. With g = (s − de)/d, the three changes are −√3g, (√3/2)g and (√3/2)g, and their squares sum to (3 + ¾ + ¾)g² = (9/2)g². The atom of the other sublattice sees the same three bond directions reversed, hence the same angle changes, so all six angles give 9g². The energy is

E = ½P(s + de)² + ½Q(s − de)²,  P = (3/2)k_s,  Q = 9k_θ

The bonds would like s = −de and the angles would like s = +de. Setting the derivative with respect to s to zero gives

P(s + de) + Q(s − de) = 0

s = de(Q − P)/(P + Q)

It follows that s + de = 2deQ/(P + Q) and s − de = −2deP/(P + Q). Inserting both,

E = 2d²e²(PQ² + QP²)/(P + Q)² = 2d²e² PQ/(P + Q)

The combination of constants is

PQ/(P + Q) = (27/2)k_s k_θ / [(3/2)(k_s + 6k_θ)] = 9k_s k_θ/(k_s + 6k_θ)

and division by Ae² yields

K₁₁ − K₁₂ = 4√3 k_s k_θ/(k_s + 6k_θ) = 6.928 × 330 × 14/414 = 77.31 N/m

Half the sum and half the difference of the two results are

K₁₁ = 133.92 N/m,  K₁₂ = 56.61 N/m

Now put this sheet into two cells with the same in-plane lattice, the same springs and the same atoms. One cell is 1.5 nm high, the other 3.0 nm:

C₁₁ = 133.92/1.5 = 89.28 GPa

C₁₁ = 133.92/3.0 = 44.64 GPa

Nothing about the sheet has changed, yet the gigapascal value has halved. It is therefore not a property of the sheet. The product with the height is 133.92 N/m in both cases.

**The general statement**

Let the periodic cell have in-plane vectors a₁ and a₂, a third vector c, and one sheet per cell. Its height is measured along the sheet normal n:

H = |c·n| = V/A

Suppose the sheet is flat and stress-free, and that its interaction with its periodic images can be neglected. Then each in-plane elastic constant defined per cell volume obeys

C_ij = K_ij/H

where K_ij does not depend on H.

For the proof, collect the three in-plane strains in a vector ε and all shifts of atoms inside the cell in a vector u. Near the stress-free state the energy of an isolated sheet is

E = E₀ + ½ε·Mε + ε·Lu + ½u·Gu

The matrices M, L and G are second derivatives of the energy of the sheet alone. No atom lies in the vacuum, so making the vacuum taller changes none of them. For a given strain the atoms settle where the derivative with respect to u vanishes:

Lᵀε + Gu = 0, so u = −G⁻¹Lᵀε

Substituting, the third term becomes −ε·LG⁻¹Lᵀε and the fourth becomes half of that with a plus sign. Together,

E − E₀ = ½ε·(M − LG⁻¹Lᵀ)ε

Uniform translations cost nothing and must be left out of u, and every remaining shift must have a restoring force, so that G can be inverted. In the honeycomb model this holds for the in-plane shifts, the only ones allowed there. The elastic constant per volume is the curvature divided by V = AH:

C = (M − LG⁻¹Lᵀ)/(AH) = K/H,  K = (M − LG⁻¹Lᵀ)/A

This completes the proof. Neither springs nor a honeycomb were assumed. At finite temperature the free energy takes the place of E. It does not depend on the height of the vacuum either, so the 1/H law survives. K then depends on the temperature and, because a free sheet ripples, also on its tension and in-plane size.

The proof also shows what multiplying by H cannot repair. If the atoms are held at their uniformly strained positions, the term LG⁻¹Lᵀ is missing. It cannot be negative for a stable sheet, so clamping never lowers a diagonal constant. In the honeycomb, clamping means s = 0:

K₁₁ − K₁₂ = (P + Q)/(3√3) = (k_s + 6k_θ)/(2√3) = 119.51 N/m

The sum K₁₁ + K₁₂ is unaffected, so the clamped K₁₁ is 155.02 N/m, 16% above the relaxed value. This error is the same at every height.

**Quantities from which the height cancels**

Pull a strip along x and leave its edges free. For given ε₁ the energy is lowest where K₁₁ε₂ + K₁₂ε₁ = 0. This gives Poisson's ratio and, after substitution, the Young stiffness of the sheet:

ν = −ε₂/ε₁ = K₁₂/K₁₁ = 0.423

Y = K₁₁ − K₁₂²/K₁₁ = 133.92 − 23.93 = 109.99 N/m

Direct minimisation of the energy of a stretched strip gives the same two values. Poisson's ratio is a ratio of two constants carrying the same factor 1/H, so it can be read from a supercell calculation without conversion. The Young stiffness cannot.

With the short-range springs used here, sound speeds are also free of H. Consider a long wave travelling along x with displacement w(x,t) along x. The force per width is K₁₁∂w/∂x, and its change across a narrow strip accelerates the mass in that strip:

ρ ∂²w/∂t² = K₁₁ ∂²w/∂x²

where ρ is the mass per area. Hence v_L² = K₁₁/ρ. With the masses of Ga and N, ρ = 1.5678 mg/m², and

v_L = √(133.92/(1.5678×10⁻⁶)) m/s = 9242 m/s

For displacement along y the same reasoning gives v_T² = K₆₆/ρ. A threefold sheet is elastically isotropic in its plane at this order. The reason is that the pair (ε₁ − ε₂, ε₆) turns through 2α when the axes turn through α, while the sum ε₁ + ε₂ stays the same. A term coupling the sum to the pair would therefore vary as cos 2α or sin 2α, and an anisotropic term quadratic in the pair as cos 4α or sin 4α. A rotation by 120° preserves neither kind. Turning the axes by 45° converts ε₁ = −ε₂ = e into ε₆ = 2e, so (K₁₁ − K₁₂)e² = 2K₆₆e². Thus K₆₆ = 38.66 N/m and v_T = 4966 m/s.

A supercell description uses the volume density ρ/H together with the constant K/H. Vacuum dilutes both equally, and their ratio is unchanged. This assumes that the images do not interact. In a piezoelectric sheet, such as planar GaN, some long waves also set up electric fields that reach the neighbouring images, and a speed computed in a periodic cell can then depend on H. For the spring model, which carries no charges, the sound speed offers a route to K₁₁ that involves no cell height. The long-wave frequencies of the dynamical matrix, built from the springs and masses, give ρv_L² = 133.92 N/m, in agreement with the curvature of the strain energy.

**When the images are too close**

The 1/H law is a limit, and the approach to it can be calculated for a given interaction. Let atoms in different sheets attract with energy −C₆/r⁶, where C₆ = 1.0×10⁻⁴ eV nm⁶ is a round model value. If the neighbouring sheet at distance z is smeared into N/A atoms per area, one atom feels

−C₆(N/A)∫₀^∞ 2πr dr/(r² + z²)³ = −πC₆N/(2Az⁴)

There are N atoms per cell and images at z = ±H, ±2H and so on. Counting each pair once removes the factor two from the two sides. With ζ(4) = Σ1/n⁴ = 1.082, the image energy per cell is

E_img = −πζ(4)N²C₆/(2A′H⁴)

Here A′ = A(1 + ε₁)(1 + ε₂) is the strained area, and H is held fixed. The second derivative of 1/(1 + ε₁) at zero strain is 2, so after division by A

ΔK₁₁ = −πζ(4)N²C₆/(A²H⁴)

For N = 2 this is −0.0277 N/m at H = 1.0 nm. An explicit sum over atoms and over all images gives the same −0.0277 N/m; stopping at four images on each side gives −0.0276 N/m. Halving the height multiplies the shift by 16, to −0.443 N/m at 0.5 nm.

With this attraction included, the calculated values are:

H = 0.5 nm: C₁₁ = 266.95 GPa, C₁₁H = 133.48 N/m
H = 1.0 nm: C₁₁ = 133.89 GPa, C₁₁H = 133.89 N/m
H = 2.0 nm: C₁₁ = 66.96 GPa, C₁₁H = 133.92 N/m
H = 3.0 nm: C₁₁ = 44.64 GPa, C₁₁H = 133.92 N/m

While C₁₁ falls by a factor of six, the product varies by 0.3%. Between 1 and 3 nm the slope of log C₁₁ against log H is −0.9998. It is slightly shallower than −1 because, at the fixed lattice constant used here, the attraction lowers the product most in the smallest cell.

The value at 0.5 nm shows the direct effect of the attraction only. Short-range repulsion between sheets is omitted, and the curvature is taken at the lattice constant of the isolated sheet, which is no longer stress-free. The first derivative of E_img, divided by A, is half the size of ΔK₁₁: a pull towards contraction of 0.22 N/m. If the lattice were allowed to follow, it would shrink by about 0.22/190.5 = 0.12%, and in a sheet with anharmonic bonds this can outweigh the direct effect. With the Morse bonds introduced below, the product at 0.5 nm, taken at the relaxed lattice constant, lies 0.48 N/m above the value of the isolated sheet instead of 0.44 N/m below it. This holds with the atoms kept in the plane; the contracted flat state of this model is unstable to buckling, because its springs lack out-of-plane stiffness. The practical check is to repeat a calculation at a larger H and see whether the product C₁₁H stays put. The power H⁻⁴ belongs to the assumed attraction; sheets that interact by other forces approach the limit differently.

**Filled cells and slanted cells**

The condition of one isolated sheet per cell matters. Put two sheets, 0.5 nm apart, into a cell 1.0 nm high, so that the stack repeats evenly. The calculated C₁₁ is 266.95 GPa, the same as for one sheet in a 0.5 nm cell. Doubling the height has doubled the matter too. For a layered crystal with spacing h, the cell may contain any number m of layers:

C = mK/(mh) = K/h

Here K is the stiffness per layer within the crystal. The gigapascal value is now intrinsic, because h is fixed by the material and not by the person who set up the cell.

Next keep the two sheets 0.5 nm apart but surround the pair with vacuum, with H = 3.0 nm. The product C₁₁H is 267.43 N/m. Twice the single-sheet value is 267.84 N/m. The missing 0.41 N/m is the attraction between the two partners. In the infinite stack each sheet has two nearest neighbours, and each such pair is shared by two sheets, which makes one nearest pair per sheet; the more distant pairs raise the shift by the factor ζ(4) to 0.443 N/m. The isolated bilayer contains exactly one nearest pair, so its total shift is 0.443/ζ(4) = 0.41 N/m. The product is thus the stiffness of everything in the cell, and for a bilayer it is that of the bilayer.

If c is not perpendicular to the sheet, its length is not the height. Tilt the 1.5 nm cell so that c has an in-plane component of 0.8 nm. Then |c| = 1.70 nm while V/A remains 1.50 nm, and C₁₁ is still 89.28 GPa. Multiplication by V/A gives 133.91 N/m. Multiplication by |c| gives 151.77 N/m, which is 13% too large.

**Thermal ripples and large strain**

The value of K above belongs to a flat, classical sheet at rest and at small strain. Two omitted effects can be sized for the same sheet.

At finite temperature a free sheet ripples, which hides some of its area. Tension flattens the ripples and recovers projected area, so the sheet appears softer. Let h be the out-of-plane displacement, κ the bending rigidity, τ the tension as a force per length, and S the total area. For small slopes and independent ripples, the energy is

½S Σ_q (κq⁴ + τq²)|h_q|²

Classical equipartition gives each mode

⟨|h_q|²⟩ = k_BT/[S(κq⁴ + τq²)]

The hidden fraction of the area is half the mean squared slope:

α = ½Σ_q q²⟨|h_q|²⟩ = (k_BT/2S) Σ_q 1/(κq² + τ)

For a large sheet the sum becomes S∫q dq/(2π), up to a cutoff q_m. One ripple mode per cell means πq_m² = (2π)²/A, so q_m = 11.90 nm⁻¹. The area recovered per unit of added tension is

−dα/dτ = (k_BT/4π)∫₀^q_m q dq/(κq² + τ)² = (k_BT/8πκ)[1/τ − 1/(τ + κq_m²)]

Take T = 300 K, κ = 1 eV and τ = 1 N/m. Then k_BT/(8πκ) = 0.00103 and κq_m² = 22.7 N/m, which gives 0.000985 m/N. For the flat sheet, equal tension in both directions produces a strain τ/(K₁₁ + K₁₂) in each, and the area grows by twice that. Its areal compliance is 2/190.53 = 0.01050 m/N. Ripples therefore add 9.4% to the compliance under these conditions. At 0.1 N/m the same formula gives about ten times more, nearly as much as the flat sheet itself; treating the ripples as a small, independent correction is then no longer safe.

The second effect is the softening of stretched bonds. Replace each bond spring by a Morse bond of equal initial stiffness, with energy (k_s/2β²)(1 − exp(−βx))², where x is the extension. Differentiating twice gives the stiffness

k_s[2exp(−2βx) − exp(−βx)]

Under equal biaxial strain, K₁₁ + K₁₂ is proportional to this bond stiffness. With a round value β = 15 nm⁻¹ and a pre-strain of 1%, x = 0.00185 nm and βx = 0.0277. The bracket is 0.919, so K₁₁ + K₁₂, taken as the curvature of the energy, falls by 8.1% relative to the unstrained sheet. The sheet is now under a tension of 1.8 N/m, and the change of that tension per relative change of lattice constant falls by 9.0%.

Both effects change K. Neither restores a meaning to the vacuum height: the supercell constant is still K/H, with K taken at the stated temperature, strain and in-plane size.

**Using the number for a real sheet**

The lattice constant and stiffness of the model lie in the rough range expected for a planar GaN monolayer; κ, C₆ and β are round illustrative values, not fitted ones. The springs do not predict GaN. Its ordinary crystal is a three-dimensional network of fourfold-coordinated atoms, not a stack of weakly bound sheets, so it offers no obvious layer spacing to serve as a thickness. A real sheet in a device would also be supported, strained or warm. For the conditions considered here, ripples and pre-strain each move the areal response by nearly a tenth, far more than the image error in a cell 1 nm high or higher. A substrate adds its own stiffness, which this model does not contain.

For a load calculation the stiffness in N/m suffices. If the softening of stretched bonds is neglected, a strip 100 nm wide, flat and free at its edges, needs at 1% strain a force of

F = 110 N/m × 0.01 × 100 nm = 110 nN

Suppose instead that a Young modulus is taken from the 1.5 nm supercell, 110/1.5 = 73 GPa, and combined with an assumed sheet thickness of 0.3 nm. The force comes out as 22 nN, too small by the factor 1.5/0.3 = 5. A gigapascal value for a monolayer can be used safely only with the length by which the stiffness was divided. Given that length, the product recovers K; without it, the value cannot be compared with that of another sheet or of a bulk crystal.

Computed results

```
lattice constant a = 0.32 nm, bond length d = 0.1848 nm
cell area A = 0.08868 nm^2
bond spring k_s = 330 N/m, angle spring k_t = 14 N/m
C11 + C12 (sheet) = 190.53 N/m
C11 - C12 (sheet, relaxed) = 77.31 N/m
C11 - C12 (sheet, clamped) = 119.51 N/m
sheet C11 = 133.92, C12 = 56.61, C66 = 38.66 N/m
sheet C11 with clamped atoms = 155.02 N/m
sheet Young stiffness Y2D = 109.99 N/m
same from pulled strip = 109.99 N/m
Poisson ratio = 0.4227, strip 0.4227
masses Ga, N = 69.723, 14.007 u
sheet mass density = 1.5678 mg/m^2
sound speeds v_L = 9242 m/s, v_T = 4966 m/s
C11 from v_L and sheet density = 133.92 N/m
image coefficient C6 = 1.0e-04 eV nm^6
H = 0.5 nm: C11 = 266.95 GPa, C11*H = 133.477 N/m
H = 1.0 nm: C11 = 133.89 GPa, C11*H = 133.893 N/m
H = 1.5 nm: C11 = 89.28 GPa, C11*H = 133.915 N/m
H = 2.0 nm: C11 = 66.96 GPa, C11*H = 133.918 N/m
H = 3.0 nm: C11 = 44.64 GPa, C11*H = 133.920 N/m
log-log slope of C11 against H, 1 to 3 nm = -0.99982
image shift formula at H = 0.5 nm: -0.4433 N/m
image shift formula at H = 1.0 nm: -0.0277 N/m
image shift by atom sum at 1.0 nm: -0.0276 N/m
two sheets in 1.0 nm cell (filled): C11 = 266.95 GPa
two sheets 0.5 nm apart, H = 3.0 nm: C11*H = 267.43 N/m
slanted cell: V/A = 1.50 nm, |c| = 1.70 nm
slanted cell: C11 = 89.28 GPa
slanted: C11*V/A = 133.91 N/m
slanted: C11*|c| = 151.77 N/m (wrong)
ripples: T = 300 K, kappa = 1.0 eV, tau = 1.0 N/m
ripple cutoff q_m = 11.90 1/nm
areal compliance of flat sheet = 0.01050 m/N
added ripple compliance = 0.000985 m/N
ripple / flat compliance = 9.4 %
Morse parameter beta = 15 1/nm, pre-strain = 1 %
change of C11 + C12 by pre-strain = -8.1 %
```
